# Why Holes Self-Trap More Readily Than Electrons in Beta-Ga2O3

## The decision in a supercell calculation

A supercell calculation for an added carrier in beta-Ga2O3 needs a starting geometry. The perfect crystal is a natural start for a band carrier, but its symmetry can hold a hole in a delocalized state even when a distorted state has lower energy. Which relaxed state is lower in energy also guides the choice of transport model: band motion with an effective mass, or thermally assisted motion of a small polaron.

Which state is lower depends on an energy balance. Confining a carrier costs band energy, and displacing the surrounding ions returns relaxation energy. The argument below weighs these contributions in a model. It shows how band dispersion can produce an electron–hole asymmetry, but it does not predict a trapping energy for the real crystal.

Algebra is in atomic units, with $\hbar=m_e=e=1$. Numerical energies are in eV and lengths in angstrom. Carrier energy is measured inward from the relevant band edge: upward from the conduction minimum for an electron, downward from the valence maximum for a hole. Thus $T\ge0$ for both, and a negative total energy means binding relative to the undistorted band edge.

## Contribution 1: lattice relaxation

Let $\rho_i=|\psi_i|^2$ be the carrier density on orbital $i$, with $\sum_i\rho_i=1$. The lattice is harmonic and classical, with displacement vector $x$, stiffness matrix $K$ and coupling matrix $F$. The carrier sign is $\sigma=\pm1$. The energy is

$$
E[\psi,x]=\langle T\rangle+\tfrac12x^{\rm T}Kx-\sigma\rho^{\rm T}Fx .
$$

Setting the derivative with respect to $x$ to zero gives $Kx=\sigma F^{\rm T}\rho$, so $x=\sigma K^{-1}F^{\rm T}\rho$. On substitution, the elastic term is $+\frac12\rho^{\rm T}FK^{-1}F^{\rm T}\rho$ and the coupling term is minus twice that, because $\sigma^2=1$. Therefore

$$
E[\psi]=\langle T\rangle-\tfrac12\sum_{ij}\rho_iV_{ij}\rho_j,
\qquad V=FK^{-1}F^{\rm T}.
$$

Reversing the charge reverses the displacements but leaves the relaxation energy unchanged, provided the magnitude of $F$ is the same. A carrier on one orbital gains

$$
E_R=\tfrac12V_{00}.
$$

Part of this gain is polar. With the ions frozen, the electrostatic self-energy of a slowly varying charge density is screened by $\varepsilon_\infty$; after the ions relax it is screened by $\varepsilon_0$. The change is

$$
-\frac{\kappa}{2}\iint\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',
\qquad
\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}.
$$

For a simple cubic lattice of spacing $a$, the corresponding $V(\mathbf q)$ must approach $4\pi\kappa/(a^3q^2)$ at small $q$. A lattice form with this limit is $A/\lambda_{\mathbf q}$, where

$$
A=\frac{4\pi\kappa}{a},\qquad
\lambda_{\mathbf q}=2\sum_{i=1}^{3}[1-\cos(q_ia)]\simeq q^2a^2 .
$$

Its short-distance form is a model choice. Bond distortions near the carrier add a local term $2E_S$:

$$
V(\mathbf q)=2E_S+\frac{A}{\lambda_{\mathbf q}} .
$$

Let angle brackets with subscript $q$ denote a Brillouin-zone average, and define $G(s)=\langle1/(\lambda_{\mathbf q}+s)\rangle_q$. Since $V_{00}=\langle V(\mathbf q)\rangle_q$,

$$
E_R=E_S+\tfrac12AG(0).
$$

To evaluate $G$, write $1/(\lambda+s)=\int_0^\infty e^{-u(\lambda+s)}du$. Averaging each factor $e^{2u\cos(q_ia)}$ gives the modified Bessel function $I_0(2u)$, so

$$
G(s)=\int_0^\infty e^{-su}\left[e^{-2u}I_0(2u)\right]^3du .
$$

Numerical quadrature gives $G(0)=0.2527$.

## Contribution 2: the cost of localization

Put the carrier in one localized orbital $w$ built from the relevant bands. Its cost is the first moment of its spectrum, measured from the edge:

$$
B=\langle w|T|w\rangle
=\sum_n\left\langle|\langle n\mathbf q|w\rangle|^2
\,|E_{n\mathbf q}-E_{\rm edge}|\right\rangle_q .
$$

The one-orbital energy is therefore

$$
E_1=B-E_R .
$$

This is a variational energy within the model. If $E_R>B$, a state below the undistorted band edge certainly exists.

The word "narrow" needs care here. The whole oxygen 2p manifold of beta-Ga2O3 is several eV wide, but a hole in a lone-pair orbital near its top need not pay half that width. Consider two occupied bands from the matrix, in eV,

$$
H_{\mathbf q}=
\begin{pmatrix}
0.3C & 0.5\sin(q_xa)\\
0.5\sin(q_xa) & -5+C
\end{pmatrix},
\qquad C=\sum_i\cos(q_ia).
$$

Diagonalization on a $16^3$ mesh gives a total width of 8.9 eV, half of which is 4.45 eV. The top edge is at 0.9 eV. For the upper orbital, the eigenvalues weighted by its content sum to $H_{00}=0.3C$, whose zone average is zero. The hole cost is thus $0.9-0=0.9$ eV. In this example the deep band widens the manifold without making the hole expensive. Sufficiently strong mixing between the bands would push the top edge up and raise the cost.

For one nearest-neighbour cubic band with hopping $t$, $T_{\mathbf q}=t\lambda_{\mathbf q}$. The cosines average to zero, so $\langle\lambda_{\mathbf q}\rangle_q=6$ and $B=6t$. Near the edge, $ta^2q^2=q^2/(2m)$, hence

$$
m=\frac1{2ta^2},\qquad B=6t=\frac{3}{ma^2}.
$$

In this band a light mass implies a high localization cost. In a multiband crystal the projected average, not the edge mass alone, determines $B$.

## First weighing: equal relaxation, different bands

The following round parameters are not fitted to a material. Both carriers have $a=3$ angstrom, $\varepsilon_\infty=4$, $\varepsilon_0=10$ and $E_S=0.6$ eV. The hopping is 0.15 eV for the hole and 1.5 eV for the electron, corresponding to masses of 2.82 and 0.282 electron masses. Equal coupling isolates the effect of dispersion.

The dielectric difference is $\kappa=0.25-0.10=0.15$, which gives $A=9.048$ eV. Then

$$
E_R=0.600+\tfrac12(9.048)(0.2527)
=0.600+1.143=1.743\ {\rm eV}.
$$

The costs are $6(0.15)=0.9$ eV and $6(1.5)=9.0$ eV, so

$$
E_1^{\rm hole}=0.900-1.743=-0.843\ {\rm eV},
$$

$$
E_1^{\rm electron}=9.000-1.743=7.257\ {\rm eV}.
$$

The same relaxation energy that pays for the compact hole covers less than a fifth of the electron's cost.

## Contribution 3: spreading onto neighbours

A trapped carrier can recover some band energy by spreading slightly. Let each of the six neighbours have real amplitude $\epsilon$, and let the centre have amplitude $\sqrt{1-6\epsilon^2}$. The neighbours are not nearest neighbours of one another, so to second order

$$
\langle T\rangle=6t-12t\epsilon\sqrt{1-6\epsilon^2}
\simeq6t-12t\epsilon .
$$

The central density is $1-6\epsilon^2$. With $V_{01}$ the attraction between adjacent sites, the lattice term is

$$
-\tfrac12\left[V_{00}(1-12\epsilon^2)+12\epsilon^2V_{01}\right]
=-E_R+6U\epsilon^2,\qquad U=V_{00}-V_{01}.
$$

Minimizing $-12t\epsilon+6U\epsilon^2$ gives $\epsilon=t/U$ and an energy change of $-6t^2/U$.

The local part of $U$ is $2E_S$. For the polar part, let $G_1=\langle\cos(q_xa)/\lambda_{\mathbf q}\rangle_q$. Averaging the identity $\lambda_{\mathbf q}/\lambda_{\mathbf q}=1$ gives $6G(0)-6G_1=1$, so the polar part is $A[G(0)-G_1]=A/6$. Hence

$$
E_{\rm trap}\simeq B-E_R-\frac{6t^2}{2E_S+A/6}.
$$

For the hole, $U=1.200+1.508=2.708$ eV. The gain is $6(0.15)^2/2.708=0.050$ eV, and the trapped energy is $-0.893$ eV.

The full functional can also be minimized by gradient descent from a one-site start, here in a periodic box of 4096 sites with a correction for the polar energy of the finite box. The hole reaches $-0.894$ eV, or $-0.0329$ hartree. Its participation number, $1/\sum_i\rho_i^2$, is 1.04 sites.

From the same start, the electron spreads over all 4096 sites. This shows that the compact start does not remain trapped; it does not exclude a large polaron wider than the box. For a smooth state of radius $L$, the kinetic cost scales as $1/L^2$ and the polar gain as $1/L$. At sufficiently large $L$ the gain wins, so long-range coupling can bind a broad state relative to the undistorted band edge without producing a small polaron. This alone does not place that state below the mobile polaron considered later.

## A second case: local coupling alone

Without polar coupling, $A=0$ and $E_R=E_S$. Dispersion then sets a rigorous barrier to binding. Let $\phi_{\mathbf q}$ be the normalized Fourier amplitudes of $\psi$ on $N$ sites. Writing $\phi_{\mathbf q}=T_{\mathbf q}^{-1/2}(T_{\mathbf q}^{1/2}\phi_{\mathbf q})$ and using the Cauchy–Schwarz inequality gives, for a large lattice,

$$
|\psi_j|^2\le
\left(\frac1N\sum_{\mathbf q}\frac1{T_{\mathbf q}}\right)
\left(\sum_{\mathbf q}T_{\mathbf q}|\phi_{\mathbf q}|^2\right)
=\frac{G(0)}t\langle T\rangle
=\frac{6G(0)}B\langle T\rangle .
$$

Because the densities sum to one, $\sum_j\rho_j^2\le\max_j\rho_j$. Thus

$$
E=\langle T\rangle-E_R\sum_j\rho_j^2
\ge\langle T\rangle\left[1-\frac{6G(0)E_R}{B}\right].
$$

With a classical lattice, no state lies below the undistorted band edge when $E_R/B<1/[6G(0)]=0.66$. This is a lower bound on the threshold, not the threshold itself.

The neighbour formula estimates the crossing. Here $U=2E_R$ and $t=B/6$, so the gain is $B^2/(12E_R)$. With $y=E_R/B$, zero energy requires

$$
1-y-\frac1{12y}=0,
\qquad y^2-y+\frac1{12}=0,
\qquad y=\tfrac12\left(1+\sqrt{\tfrac23}\right)=0.908 .
$$

The larger root is the relevant one because $\epsilon=1/(12y)$ must be small. Full minimization in a $10^3$-site box puts the crossing of the compact state at 0.901. With local coupling alone, relaxation must therefore recover about nine tenths of the localization cost to bring this compact state down to the undistorted band edge.

## Contribution 4: energy gained by a mobile polaron

A moving carrier also polarizes the lattice, so the undistorted band edge is not its final energy. Take one phonon energy $\omega$. For a mode with coupling $M$, completing the square in $\omega b^\dagger b+M(b+b^\dagger)$ gives a relaxation energy $-M^2/\omega$. Matching this to the static relaxation gives $|M_{\mathbf q}|^2/\omega=V(\mathbf q)/2$, apart from the factor $1/N$ in the zone average.

A carrier at the band edge that emits a phonon must also recoil, at a cost $T_{\mathbf q}$. Second-order perturbation theory therefore gives

$$
E_{\rm mob}=-\left\langle\frac{|M_{\mathbf q}|^2}{\omega+T_{\mathbf q}}\right\rangle_q
=-\frac12\left\langle V(\mathbf q)\frac{\omega}{\omega+T_{\mathbf q}}\right\rangle_q .
$$

Set $s=\omega/t$. The local term contains $s/(\lambda+s)$. The polar term contains

$$
\frac{s}{\lambda(\lambda+s)}=\frac1\lambda-\frac1{\lambda+s}.
$$

Therefore

$$
E_{\rm mob}=-E_S\,sG(s)-\tfrac12A[G(0)-G(s)].
$$

For slow phonons, $s\to0$, this gain vanishes. For fast phonons, $s\to\infty$, $sG(s)\to1$ and the gain approaches $E_R$: the lattice follows the moving carrier, and the advantage of standing still disappears.

With $\omega=0.05$ eV, the formula gives $-0.258$ eV for the hole and $-0.072$ eV for the electron. The hole's trapping advantage over its mobile polaron is

$$
-0.258-(-0.894)=0.636\ {\rm eV}.
$$

The one-site electron lies $7.257+0.072=7.329$ eV above its mobile polaron.

The hole margin is an estimate. Its second-order shift is about five phonon energies, so the hole is not weakly coupled. For purely polar coupling in the continuum, second order at this strength is still within about 7 percent of the Feynman variational energy, but the error on the lattice with local coupling added is not bounded here. The trapped energy also omits changes in zero-point motion. Trapping remains favoured in this model if these corrections together lower the mobile state relative to the trapped one by less than 0.636 eV.

## How strong must electron coupling be?

Multiplying all of the electron's relaxation terms by a common factor $f$ changes its one-site energy to $9.000-1.743f$. This reaches the band edge at

$$
f=\frac{9.000}{1.743}=5.16 .
$$

This one-site value overstates the coupling needed, because spreading onto neighbours also lowers the energy. With $U$ scaled by $f$, the neighbour gain is $6(1.5)^2/(2.708f)=4.985/f$ eV. Setting $9.000-1.743f-4.985/f=0$ and taking the larger root gives $f\simeq4.5$. Both values are measured against the undistorted band edge. The second-order mobile polaron also deepens, to $-0.072f$ eV, and the fully minimized compact state falls below it only near $f\simeq4.7$.

At $f=6$, full minimization gives an electron energy of $-2.335$ eV and a participation number of 1.14 sites. The model can thus trap an electron, but $f$ serves here to measure the imbalance, not to describe an attainable coupling. Since $\kappa<1/\varepsilon_\infty=0.25$, the polar term can grow by less than a factor of $0.25/0.15=1.67$ at the stated $\varepsilon_\infty$. At the original coupling, the localization cost is more than five times the relaxation energy.

## Reading the balance in beta-Ga2O3

The valence-band top consists mainly of oxygen 2p lone-pair states with weak mutual overlap. A hole can occupy such an orbital, or a combination on two nearby oxygen atoms, without drawing heavily on the deep bonding states. The conduction-band bottom is built from gallium 4s states mixed with oxygen. These overlap in all directions and give a light electron, with a mass of roughly 0.3 electron masses. Confining that electron means giving up much more band energy. The model value of 9 eV comes from extending the edge mass to a nearest-neighbour band 18 eV wide, so it, and the factor of five derived from it, should not be read as numbers for the crystal.

Long-range polar relaxation does not favour either sign of charge for densities of the same shape. Local relaxation can differ, because a hole on oxygen and an electron on gallium distort different bonds. Stronger local coupling to the hole would add to the asymmetry, but the model shows that dispersion can produce it without that help, provided the hole's cost $B$ is small enough. That condition is not generous. With the same coupling, the trapping advantage shrinks from 0.636 eV at an isotropic mass of 2.82 to about 0.06 eV at 1.5, and it is gone at 1.2. The valence-band top of beta-Ga2O3 is strongly anisotropic, with one much lighter direction. A one-band model with masses 2.82, 2.82 and 0.4 has $B=2.7$ eV, more than $E_R$, and a one-site start spreads out. The isotropic example therefore does not establish trapping in the crystal; that depends on the projected cost and the local relaxation of the actual orbital.

The argument concerns a carrier in a perfect crystal. A defect can lower the energy of one site and trap a carrier that would otherwise be mobile. Strong anharmonicity or a change of bonding would invalidate the quadratic relaxation energy.

For a supercell calculation, the balance calls for a hole search that includes distorted, symmetry-broken starting geometries around different oxygen sites. The resulting energy, corrected for the interaction of the localized charge with its periodic images, should be compared with that of the delocalized hole, using a functional whose energy is nearly linear in fractional occupation. If the energy is convex instead, several fractional holes cost too little compared with one whole hole, and the calculation is biased towards spreading. An electron deserves the same comparison, but its dispersive band sets a much higher price for localization.
